# Low-temperature limit of the Schottky-Mott built-in potential energy

## 1. The form of the answer

An ideal metal contact on n-type material has a barrier \(F\), the height of the conduction edge above the Fermi level at the contact. In the neutral bulk the edge lies a smaller height \(y=E_c-E_F\) above the same level. The built-in potential energy \(B\) is the difference of the two heights, so its low-temperature limit depends on the limit of \(y\).

The bulk contains donors of binding energy \(E_d\) and density \(N_D\), acceptors of density \(N_A\), and a band with effective density of states \(N_c(T)\). Dimensional analysis gives

\[
y=E_d\,f\!\left(\frac{kT}{E_d},\frac{N_c}{N_D},\frac{N_A}{N_D}\right). \tag{1}
\]

If \(N_c/N_D\) enters only through a logarithm multiplied by \(kT\), it drops out as \(T\to0\). The limit is then \(E_d\) times a number that can depend only on \(N_A/N_D\).

A symmetry fixes that number. Moving an electron from a donor to the Fermi level costs \(E_d-y\), and moving one from the Fermi level to the band costs \(y\). Without acceptors, neutrality demands equal numbers of ionised donors and band electrons. Their Boltzmann exponents must therefore agree at low temperature: \(E_d-y=y\), or \(y=E_d/2\).

With acceptors, a fixed number of donors stays ionised down to \(T=0\). The cost of ionising a donor must then vanish, which gives \(y=E_d\). The pure number is 1/2 in one case and 1 in the other, however few the acceptors. The derivation below confirms this and finds the temperature at which one behaviour gives way to the other.

## 2. Alignment at the contact

In the Schottky-Mott model there is no interface dipole, so the vacuum level is continuous at the contact. With metal work function \(\Phi_M\) and electron affinity \(\chi\),

\[
F=\Phi_M-\chi. \tag{2}
\]

At zero bias and in equilibrium the Fermi level is flat. The conduction edge is \(F\) above it at the contact and \(y\) above it in the bulk. Counting upward bending toward the metal as positive,

\[
B=F-y. \tag{3}
\]

Here \(F\) takes its low-temperature value and is treated as constant. Image-force rounding of the barrier is not part of \(B\).

## 3. Fermi level in the bulk

Let each donor have one level and bind at most one electron. The ionised state has statistical weight 1. The neutral state has two spin orientations and electron energy \(E_c-E_d\), so its weight is

\[
2e^{-(E_c-E_d-E_F)/kT}=2e^{(E_d-y)/kT}.
\]

The density of ionised donors is therefore

\[
N_D^+=\frac{N_D}{1+2e^{(E_d-y)/kT}},\qquad
\frac{N_D^+}{N_D-N_D^+}=\frac12e^{(y-E_d)/kT}. \tag{4}
\]

For a nondegenerate band, \(y\gg kT\), the electron density is

\[
n=N_ce^{-y/kT},\qquad N_c\propto T^{3/2}. \tag{5}
\]

Multiplying (5) by the second form of (4) removes \(y\):

\[
\frac{nN_D^+}{N_D-N_D^+}=K,\qquad K=\frac{N_c}{2}e^{-E_d/kT}. \tag{6}
\]

The Fermi level lies far above the acceptor levels, so all acceptors are filled and neutrality reads \(N_D^+=n+N_A\). Equation (6) becomes

\[
n(n+N_A)=K(N_D-N_A-n). \tag{7}
\]

## 4. No acceptors

With \(N_A=0\), (7) is \(n^2=K(N_D-n)<KN_D\). Since \(K\to0\) on cooling, \(n/N_D\to0\), and \(n\) may be dropped beside \(N_D\) on the right:

\[
n\simeq n_0=\sqrt{KN_D}=\sqrt{\frac{N_DN_c}{2}}\;e^{-E_d/2kT}. \tag{8}
\]

The square root halves the exponent. It is there because each ionisation makes one band electron and one empty donor state, so their densities are equal and their product in (6) is \(n^2\). Inverting (5),

\[
y=kT\ln\frac{N_c}{n_0}
=kT\ln\!\left[\sqrt{\frac{2N_c}{N_D}}\;e^{E_d/2kT}\right]
=\frac{E_d}{2}+\frac{kT}{2}\ln\frac{2N_c}{N_D}. \tag{9}
\]

The logarithm diverges only as \(\tfrac32\ln T\), and \(T\ln T\to0\). With (3),

\[
\boxed{\lim_{T\to0}B=F-\frac{E_d}{2}\qquad(N_A=0).} \tag{10}
\]

The approach is not monotonic in this model. Since \(d\ln N_c/dT=3/(2T)\),

\[
\frac{dy}{dT}=\frac k2\left[\ln\frac{2N_c}{N_D}+\frac32\right].
\]

This vanishes at a temperature \(T_m\) where \(2N_c/N_D=e^{-3/2}\). There (9) gives \(y=E_d/2-\tfrac34kT_m\), slightly below the final value. Sections 8 and 9 show that this dip lies outside the range of the one-electron donor model in the example.

## 5. A fixed density of acceptors

Now keep \(0<N_A<N_D\) fixed and cool. Equation (7) gives \(nN_A<K(N_D-N_A)\), so \(n\to0\) and eventually \(n\ll N_A\). Dropping \(n\) beside \(N_A\) on the left and beside \(N_D-N_A\) on the right,

\[
n\simeq K\,\frac{N_D-N_A}{N_A}. \tag{11}
\]

The full exponent has returned, because the number of empty donor states is now set by the acceptors. Inserting (11) and (6) in \(y=kT\ln(N_c/n)\),

\[
y=kT\ln\!\left[\frac{2N_A}{N_D-N_A}e^{E_d/kT}\right]
=E_d+kT\ln\frac{2N_A}{N_D-N_A}. \tag{12}
\]

The last term vanishes linearly with \(T\), and therefore

\[
\boxed{\lim_{T\to0}B=F-E_d\qquad(0<N_A<N_D\ \text{fixed}).} \tag{13}
\]

For slight compensation the logarithm in (12) is negative, so \(y\) reaches \(E_d\) from below and \(B\) reaches its limit from above.

## 6. The crossover

When \(n\) and \(N_A\) are both much smaller than \(N_D\), the bracket on the right of (7) is close to \(N_D\), and

\[
n^2+N_An=n_0^2. \tag{14}
\]

Set \(s=N_A/2n_0\). The positive root is \(n=n_0(\sqrt{1+s^2}-s)\). Because \((\sqrt{1+s^2}-s)(\sqrt{1+s^2}+s)=1\),

\[
\ln\frac{n_0}{n}=\ln\!\left(s+\sqrt{1+s^2}\right)=\operatorname{arsinh}s.
\]

Writing \(\ln(N_c/n)=\ln(N_c/n_0)+\ln(n_0/n)\) and using (9),

\[
y=\frac{E_d}{2}+\frac{kT}{2}\ln\frac{2N_c}{N_D}
+kT\operatorname{arsinh}\frac{N_A}{2n_0}. \tag{15}
\]

For \(s\ll1\) the last term disappears and (9) returns. For \(s\gg1\), \(\operatorname{arsinh}s\simeq\ln2s=\ln(N_A/n_0)\), and

\[
y\simeq kT\ln\frac{N_cN_A}{n_0^2}=E_d+kT\ln\frac{2N_A}{N_D},
\]

which is (12) to leading order in \(N_A/N_D\).

Define the crossover temperature \(T^*\) by \(n_0=N_A\). Squaring (8) and taking the logarithm,

\[
kT^*=\frac{E_d}{\ln\left[N_DN_c(T^*)/2N_A^2\right]}. \tag{16}
\]

There \(s=1/2\), and compensation has deepened the Fermi level by \(kT^*\ln[(1+\sqrt5)/2]\simeq0.481\,kT^*\).

Equation (16) explains how (10) and (13) can both hold. At fixed temperature, \(N_A\to0\) takes \(s\) to zero and restores the uncompensated result. At fixed \(N_A\), cooling makes \(n_0\) exponentially small and \(s\) large. The two limits do not commute. Since \(N_A\) stands inside a logarithm, purification lowers \(T^*\) slowly.

## 7. Where the potential drop lies

The two values of \(B\) differ by \(E_d/2\), yet the field at the contact is nearly the same. To see why, let \(u\) be the upward bending, zero in the bulk and \(B\) at the contact. Bending replaces \(y\) by \(y+u\) in (4) and (5). With \(P(u)=N_D^+(u)-N_A-n(u)\), Poisson's equation for the electron energy is

\[
\frac{d^2u}{dx^2}=\frac{q^2}{\varepsilon}P(u). \tag{17}
\]

The sign is positive because an electron's energy is \(-q\) times the electrostatic potential. Multiply by \(du/dx\) and integrate from the bulk, where bending and slope vanish. The field has magnitude \(\mathcal E=|du/dx|/q\), so at the contact

\[
\mathcal E_s^2=\frac{2}{\varepsilon}\int_0^BP(u)\,du. \tag{18}
\]

Put \(a=2e^{(E_d-y)/kT}\). The donor part of the integral is

\[
\int_0^B\frac{N_D\,du}{1+ae^{-u/kT}}
=N_DkT\ln\frac{e^{B/kT}+a}{1+a}
\simeq N_D\left[B-kT\ln a\right]. \tag{19}
\]

The last form needs \(e^{B/kT}\gg a\) (donors at the contact are ionised) and \(a\gg1\) (most bulk donors are neutral). Now \(kT\ln a=E_d-y+kT\ln2\) and \(B=F-y\), so \(y\) cancels:

\[
B-kT\ln a=F-E_d-kT\ln2\equiv D. \tag{20}
\]

The band electrons contribute at most \(nkT\) to the integral, and the acceptors give a correction of relative order \(N_A/N_D\). To leading order, with or without slight compensation,

\[
\mathcal E_s^2\simeq\frac{2N_DD}{\varepsilon}. \tag{21}
\]

This is the field of a fully depleted layer with drop \(D\) and width \(W=\sqrt{2\varepsilon D/(q^2N_D)}\).

The rest of \(B\) is spent before the donors ionise in large numbers. The bands must first bend by about \(E_d-y\) to lift the donor level to the Fermi level. That is \(E_d/2\) without acceptors as \(T\to0\), and zero with them.

This part of the drop lies in a weakly charged tail. Near \(u=0\), (4) gives \(dN_D^+/du=N_D^+(1-N_D^+/N_D)/kT\simeq(N_A+n)/kT\), and (5) gives \(-dn/du=n/kT\). Hence \(P\simeq(N_A+2n)u/kT\), and (17) becomes \(u''=u/\lambda^2\) with

\[
\lambda=\sqrt{\frac{\varepsilon kT}{q^2(N_A+2n)}}. \tag{22}
\]

Without acceptors \(n\) vanishes exponentially, and \(\lambda\) diverges on cooling. With acceptors \(\lambda\) stays finite and (22) eventually falls as \(\sqrt T\). This continuum description needs \(\lambda\) to be at least comparable with the spacing of the ionised donors, \((N_A+n)^{-1/3}\); well below that, the potential of individual ions takes over.

The larger bending in the uncompensated tail can also be solved. While most donors are neutral, \(N_D^+=n_0e^v\) and \(n=n_0e^{-v}\), where \(v=u/kT\). Then \(P=2n_0\sinh v\), and (17) reads \(v''=\sinh v/\lambda^2\). One integration from the bulk gives

\[
\left(\frac{dv}{dx}\right)^2=\frac{2(\cosh v-1)}{\lambda^2}
=\frac{4\sinh^2(v/2)}{\lambda^2}.
\]

Taking the decaying branch and using \(\int dv/[2\sinh(v/2)]=\ln\tanh(v/4)\),

\[
\tanh\frac v4=e^{-x/\lambda}, \tag{23}
\]

where \(x\) starts at the edge of the depletion layer, at which \(v\) is taken as very large. Bending has fallen to \(kT\) (\(v=1\)) at a distance from the contact

\[
L\simeq W+\lambda\ln\coth\tfrac14=W+1.407\,\lambda. \tag{24}
\]

## 8. Donors that bind a second electron

Result (10) requires that a neutral donor cannot take another electron. Suppose it can, with binding energy \(E_m<E_d\) and the two spins paired. The weight of the doubly filled state is \(e^{(E_d+E_m-2y)/kT}\). Dividing by the neutral weight,

\[
\frac{N_D^-}{N_D^0}=\frac12e^{(E_m-y)/kT},\qquad
\frac{N_D^-}{n}\simeq\frac{N_D}{2N_c}e^{E_m/kT}. \tag{25}
\]

The second ratio, which uses \(N_D^0\simeq N_D\), grows without bound on cooling. Without acceptors, neutrality then becomes \(N_D^+=N_D^-\). Equating (25) to the ratio in (4) gives \(E_m-y=y-E_d\), so

\[
y=\frac{E_d+E_m}{2},\qquad B\to F-\frac{E_d+E_m}{2}. \tag{26}
\]

With acceptors, \(y\) tends to \(E_d>E_m\), the doubly filled donors die out exponentially, and (13) stands.

## 9. Worked example

Take \(\Phi_M=4.70\) eV, \(\chi=4.05\) eV, \(E_d=45\) meV and \(N_D=10^{15}\) cm\(^{-3}\). These are rough values for nickel monosilicide on phosphorus-doped silicon. Compare \(N_A=0\) with \(N_A=10^{12}\) cm\(^{-3}\), holding everything else fixed. Then \(F=0.650\) eV, and the limits are

\[
F-\tfrac12E_d=0.6275\ \text{eV}=1.005\times10^{-19}\ \text{J},
\]
\[
F-E_d=0.6050\ \text{eV}=0.969\times10^{-19}\ \text{J}.
\]

At 20 K, \(kT=1.723\) meV and \(N_c=4.72\times10^{17}\) cm\(^{-3}\). Equation (9) gives

\[
y=22.5+\tfrac12(1.723)\ln(945)=22.5+5.9=28.4\ \text{meV}.
\]

With \(n_0=3.29\times10^{10}\) cm\(^{-3}\), \(s=15.2\) and \(\operatorname{arsinh}s=3.42\). Equation (15) adds \(1.723\times3.42=5.9\) meV, so \(y=34.3\) meV. The built-in energies are 0.6216 eV and 0.6157 eV. Numerical solution of the neutrality condition gives the same values to these digits.

The crossover is at \(T^*=26.5\) K, where the numerical extra depth is \(0.482\,kT^*\), against 0.481 from (15). Reducing \(N_A\) a millionfold, to \(10^6\) cm\(^{-3}\), lowers \(T^*\) only to 11.3 K. At 300 K the two cases agree, with \(B=0.386\) eV for the fixed \(F\) and low-temperature masses used here; a room-temperature \(N_c\) of 2.9 to \(3.2\times10^{19}\) cm\(^{-3}\) lowers this by 1 to 4 meV. On cooling, the uncompensated \(B\) rises to 0.6274 eV at 1 K. The compensated \(B\) rises to 0.618 eV at 26.5 K and then falls, to 0.6055 eV at 1 K.

The surface fields at 20 K, from numerical integration of (18), are both about 14 kV/cm and differ from each other by only about 0.05% of that value, although the values of \(B\) differ by 5.9 meV. With the net density \(N_D-N_A\) in place of \(N_D\) in (21), both correspond to a depletion drop of 0.604 eV, as (20) predicts; with \(N_D\) itself the compensated field gives 0.603 eV. The last digit belongs to the continuum model: the screening length at density \(N_D\) is 33 nm, less than the 100 nm donor spacing, and the term \(kT\ln2=1.2\) meV in (20) is no larger than the Coulomb energy between neighbouring donors. For the uncompensated case, \(W=0.884\) µm and \(\lambda=4.12\) µm, so (24) gives \(L=6.7\) µm. Numerical integration gives 6.6 µm; (24) joins the two regions abruptly and is approximate. The bulk spacing of ionised donors, 3.1 µm, is only slightly less than \(\lambda\). At 10 K the uncompensated \(\lambda\) is about 2,600 µm, longer than a typical wafer is thick (roughly 500 µm), although by (23) only about 4 meV of the bending remains at that depth. This case needs \(N_A\) well below \(n_0=4\times10^4\) cm\(^{-3}\), far purer than real silicon; \(N_A=10^{10}\) cm\(^{-3}\) already cuts \(\lambda\) to 7.5 µm. With \(N_A=10^{12}\) cm\(^{-3}\), (22) gives 0.75 µm, less than the 1 µm acceptor spacing, so that value is only indicative.

**Comparison with real contacts.** The barrier of this silicide on n-type silicon is roughly 0.65 eV. The agreement with \(F\) rests on the rough work function chosen and does not confirm (2). Real interfaces carry dipoles. A linear pinning estimate with slope 0.3 and neutral level 0.8 eV below the conduction edge gives \(0.3(0.65)+0.7(0.80)=0.755\) eV, a shift of 105 meV. This overshoots the quoted barrier by the same amount, so it shows only the possible size of the effect. The silicon gap also changes by about 45 meV between 300 K and 0 K, and some of this may enter \(F\). The pinning shift and the full gap change both exceed \(E_d/2\). Whatever part enters \(F\) moves (10) and (13) together and leaves their difference intact.

Effects on \(y\) are smaller. The Coulomb energy at the mean donor spacing of 100 nm is 1.2 meV. With slight compensation the donors nearest the negative acceptors ionise first, which places the \(T=0\) Fermi level about this much above the isolated donor level and raises the limit (13) from 0.6050 to about 0.606 eV. The linear approach in (12) therefore fails outright below about 2 K, where its correction drops under 1.2 meV (0.5 meV at 1 K). The departure sets in gradually: an estimate that treats each acceptor with its nearest donors makes \(y\) smaller than (12) by about 0.1 meV at 10 K, 0.2 meV at 4 K and 0.6 meV at 1 K; long-range Coulomb interactions raise the first two values to roughly 0.15 and 0.3 meV. Excited donor states shift the uncompensated \(y\) by about 0.03 meV at \(T^*\), and the compensated \(y\) by about 0.04 meV. The shift grows to about 0.2 meV at 40 K and about 1 meV at 77 K (0.9 meV from the excited 1s states alone), more than the last digits listed for those temperatures. A second-electron binding of roughly 2 meV lowers the uncompensated limit to 0.6265 eV. Doubly filled donors outnumber band electrons below 4.9 K, so the dip of Section 4, 5 µeV deep at 0.08 K, is a feature of the one-electron model alone.

Equilibrium can fail at low temperature whenever new donors must be ionised. Balancing capture \(c\,nN_D^+\) against emission and using (6) gives an emission time \(1/(cK)\). With a rough, constant \(c=10^{-6}\) cm\(^3\)/s this is 0.9 s at 20 K but \(6\times10^{11}\) s at 10 K in zero field. The field of about 400 V/cm at the depletion edge lowers the donor barrier by up to 5 meV, which shortens the 10 K value at most to some \(10^9\) s. On cooling at zero bias, the depletion charge at 20 K is already within 0.05% of its 10 K value, and the local electron density adjusts by capture in about \(1/[c(N_A+2n)]\), which at 10 K is 12 s without acceptors and 1 µs with them. This does not bring the compensated \(B\) to equilibrium. Its change of about 5 meV between 20 K and 10 K lies in the tail, and reshaping the tail requires charge to move through a bulk with \(n\approx2\times10^{-3}\) cm\(^{-3}\) at 10 K. With a rough mobility \(\mu=10^5\) cm\(^2\)/Vs the dielectric relaxation time \(\varepsilon/(qn\mu)\) is then \(4\times10^4\) s. The ionised-donor profile on the scale \(\lambda\) relaxes in about \(1/(2cn)\), which is 4 s at 15 K and \(3\times10^8\) s at 10 K for small bending. Inside the tail \(n\) is smaller and the donors respond in \(1/[c(K+n)]\); at a bending of \((E_d-y)/2\) and 10 K this is \(10^{10}\) s with acceptors and \(3\times10^6\) s without them, so the uncompensated tail also lags behind its bulk. In the dark the compensated \(B\) can therefore stay near its value at a higher temperature. A depletion layer that must widen near 10 K, as after a step in reverse bias, may not reach equilibrium unless light or field-assisted emission supplies the ionised donors.

Other effects concern the current more than \(B\). Image-force lowering is 13 meV at 20 K. The characteristic tunnelling energy, for the transverse mass, is 0.39 meV, below \(kT\) at 20 K and comparable with it near 4 K. Because the barrier is some \(350\,kT\) high at 20 K, tunnelling is not small there. A WKB estimate with image lowering makes the flux from the semiconductor about 50 times the over-barrier flux at full bending for the transverse mass, or about 16 times for the normal mass 0.26 of a (111) surface, and about twice it when forward bias has cut the bending to 0.05–0.1 eV. These currents are minute: of order \(10^{-154}\) A/cm\(^2\) at full bending, and \(10^{-13}\) to \(10^{-25}\) A/cm\(^2\) over that range of forward bias. The surface field is far below the avalanche breakdown field of silicon, roughly \(3\times10^5\) V/cm, but it is not small on the scale of a donor: it lowers the donor barrier classically by 26 meV, and about \(4\times10^4\) V/cm would remove it. Degeneracy is negligible, with \(n/N_c=7\times10^{-8}\) at 20 K. The numerical output below lists the remaining values.

## Calculated quantities

```
work function, affinity: 4.70, 4.05 eV
barrier F: 0.650 eV; donor binding Ed: 45.0 meV
ND: 1.0e+15 cm^-3; NA when compensated: 1.0e+12 cm^-3
masses ml, mt: 0.92, 0.19 m_e; valleys 6; eps_r 11.7
Nc at 300 K: 2.744e+19 cm^-3; at 20 K: 4.723e+17 cm^-3
limit of B, no acceptors: 0.6275 eV = 1.0054e-19 J
limit of B, compensated: 0.6050 eV = 0.9693e-19 J
T (K) | y pure, y comp (meV) | B pure, B comp (eV)
300.00 |  264.21  264.24 | 0.3858 0.3858
 77.00 |   56.33   56.34 | 0.5937 0.5937
 40.00 |   36.16   36.21 | 0.6138 0.6138
 26.50 |   30.81   31.91 | 0.6192 0.6181
 20.00 |   28.40   34.29 | 0.6216 0.6157
 10.00 |   25.00   39.65 | 0.6250 0.6104
  4.00 |   23.26   42.86 | 0.6267 0.6071
  1.00 |   22.60   44.46 | 0.6274 0.6055
crossover T* for NA = 1e+12 cm^-3: 26.50 K
crossover T* for NA = 1e+09 cm^-3: 15.94 K
crossover T* for NA = 1e+06 cm^-3: 11.34 K
at T* (NA=1e12): kT 2.284 meV, extra depth 1.101 meV
extra depth / kT*: 0.4819; ln golden 0.4812
model minimum of y at 0.0764 K, 4.94 micro-eV below Ed/2
n0 at 20 K: 3.287e+10 cm^-3; at 10 K: 4.181e+04 cm^-3
surface field 20 K, pure and comp: 13666, 13659 V/cm
drop seen by charge 20 K, pure and comp: 0.60381, 0.60379 eV
law F-Ed-kT ln2 at 20 K: 0.60381 eV
depletion width at 20 K: 0.884 um
screening length 20 K, pure and comp: 4.12, 1.054 um
screening length 10 K, pure and comp: 2581.19, 0.746 um
contact to bending kT, pure, 20 K: 6.614 um; law 6.675 um
Neglected effects (rough inputs):
pinning slope 0.3, neutral level 0.8 eV below Ec
pinning shift of F: 105 meV
gap change 300 K to 0 K: 45 meV
image-force lowering at 20 K: 13.0 meV
donor spacing: 100 nm; Coulomb disorder scale: 1.23 meV
tunnelling energy E00: 0.39 meV; kT at 20 K 1.723 meV
excited states: 5 orbitals at 12 meV; shift of y at T*: 0.029 meV
second-electron binding Em: 2.0 meV; B limit then 0.6265 eV
doubly filled donors outnumber n below 4.90 K
capture coefficient: 1e-06 cm^3/s
donor emission time 20 K: 9.3e-01 s; 10 K: 5.7e+11 s
degeneracy n/Nc at 20 K, pure: 7.0e-08
```
